# Decay of the Hartree–Fock reference weight with system size: verification in Python

```python
"""Reference weight W=|<RHF|FCI>|^2 versus number of electron pairs.
Tests: two-level pair formula vs FCI; W=w^N, binomial levels and CID formulas
vs diagonalized Kronecker sums; product rule vs FCI of far-apart H2 molecules;
linearity of ln W in an interacting H2 chain; -ln W = lam^2 S vs exact
diagonalization; N_half for H2, Li2, H2O.  Hartree atomic units."""
import numpy as np
from math import comb, log, sqrt, floor, sin, cos, radians
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, fci, mp, lib
scf.hf.MUTE_CHKFILE = True
lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
LN2 = log(2.0)

def rhf(atom, basis):
    mol = gto.M(atom=atom, basis=basis, unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf

def ao_eri(mf):
    return mf._eri if mf._eri is not None else mf.mol.intor("int2e", aosym="s8")

def active_h(mf, ncore):
    """Frozen-core Hamiltonian in canonical MOs; checks <Phi|H|Phi>=E_HF."""
    core, act = mf.mo_coeff[:, :ncore], mf.mo_coeff[:, ncore:]
    dm, h = 2 * core @ core.T, mf.get_hcore()
    v = np.asarray(mf.get_veff(mf.mol, dm)) if ncore else np.zeros_like(h)
    ecore = mf.energy_nuc() + np.sum(dm * (h + 0.5 * v))
    n, no = act.shape[1], mf.mol.nelectron // 2 - ncore
    h1 = act.T @ (h + v) @ act
    eri = ao2mo.restore(1, ao2mo.incore.full(ao_eri(mf), act), n)
    o = eri[:no, :no, :no, :no]
    e0 = 2*np.trace(h1[:no, :no]) + 2*np.einsum("iijj", o) - np.einsum("ijji", o)
    assert abs(e0 + ecore - mf.e_tot) < 1e-8
    return h1, eri, ecore, n, no

def fci_weight(mf, ncore=0, tol=1e-11):
    h1, eri, ecore, n, no = active_h(mf, ncore)
    solver = fci.direct_spin0.FCI()
    solver.verbose, solver.conv_tol = 0, tol
    e, c = solver.kernel(h1, eri, n, (no, no), ecore=ecore)
    c = np.asarray(c).ravel()
    return c[0]**2 / (c @ c), e - mf.e_tot   # address 0 is the RHF determinant

def mp1_norm(mf, ncore=0):
    """S = first-order norm, E2 = MP2 energy, 2*gap."""
    no = mf.mol.nelectron // 2
    co, cv = mf.mo_coeff[:, ncore:no], mf.mo_coeff[:, no:]
    eo, ev = mf.mo_energy[ncore:no], mf.mo_energy[no:]
    g = ao2mo.incore.general(ao_eri(mf), (co, cv, co, cv), compact=False)
    g = g.reshape(len(eo), len(ev), len(eo), len(ev))
    d = eo[:, None] - ev[None, :]
    t = g / (d[:, :, None, None] + d[None, None, :, :])
    tt = 2 * t - t.transpose(0, 3, 2, 1)
    S, E2, dmin = np.sum(t * tt), np.sum(g * tt), 2 * (ev[0] - eo[-1])
    assert abs(E2) / S >= dmin * (1 - 1e-10)
    return S, E2, dmin

def chain(bonds, spacing):
    return [("H", (0, 0, k*spacing + s*r/2)) for k, r in enumerate(bonds) for s in (-1, 1)]

def threshold(w):
    """N_half, first integer below 1/2; checked by multiplication and bounds."""
    nh, eps, n, p = LN2 / -log(w), 1 - w, 0, 1.0
    while p >= 0.5:
        p, n = p * w, n + 1
    assert n == floor(nh) + 1 and LN2 * (1 - eps) / eps <= nh <= LN2 / eps
    return nh, n

# 1. two-level pair from H2/STO-3G
mf1 = rhf(chain([1.4], 0.0), "sto-3g")
h1, eri, _, _, _ = active_h(mf1, 0)
K = eri[0, 1, 0, 1]
D = 0.5 * (2*h1[1, 1] + eri[1, 1, 1, 1] - 2*h1[0, 0] - eri[0, 0, 0, 0])
w, ec = 0.5 * (1 + D / sqrt(D*D + K*K)), D - sqrt(D*D + K*K)
w_f, ec_f = fci_weight(mf1)
assert abs(w - w_f) < 1e-9 and abs(ec - ec_f) < 1e-9
nh, nint = threshold(w)
print("Model pair: H2/STO-3G, R = 1.4 bohr")
print(f"K = {K:.6f} Eh, Delta = {D:.6f} Eh, e_c = {ec:.6f} Eh")
print(f"w = {w:.6f}, eps = {1-w:.6f}, kappa = {-log(w):.6f}")
print(f"N_half = {nh:.2f} pairs, first integer {nint}, W there {w**nint:.4f}")
print(f"bounds {LN2*w/(1-w):.2f} <= N_half <= {LN2/(1-w):.2f}; P1>P0 for N > {w/(1-w):.1f}")

# 2. Kronecker sums: w^N, binomial levels, CID
def cid(N):
    r = sqrt(D*D + N*K*K)
    return D - r, 0.5 * (1 + D / r)
hp = np.array([[0, K], [K, 2*D]])
for N in (2, 5, 10):
    H = sum(np.kron(np.kron(np.eye(2**i), hp), np.eye(2**(N-i-1))) for i in range(N))
    e, v = np.linalg.eigh(H)
    level = np.array([bin(i).count("1") for i in range(2**N)])
    assert abs(v[0, 0]**2 - w**N) < 1e-11 and abs(e[0] - N*ec) < 1e-11
    for k in range(N + 1):
        assert abs(np.sum(v[level == k, 0]**2) - comb(N, k)*w**(N-k)*(1-w)**k) < 1e-11
    keep = np.where(level <= 1)[0]
    e, v = np.linalg.eigh(H[np.ix_(keep, keep)])
    assert abs(e[0] - cid(N)[0]) < 1e-11 and abs(v[0, 0]**2 - cid(N)[1]) < 1e-11
print(f"levels at N={nint}: " + ", ".join(
    f"P{k}={comb(nint,k)*w**(nint-k)*(1-w)**k:.4f}" for k in range(4)))
print("N, W exact, W CID, E_CID/E_exact, E_CID+Q/E_exact")
for N in (1, 2, 10, nint, 400):
    star = 2 * D * np.eye(N + 1)      # reference plus N doubles
    star[0, 0] = 0
    star[0, 1:] = star[1:, 0] = K
    e, v = np.linalg.eigh(star)
    ecid, wcid = cid(N)
    assert abs(e[0] - ecid) < 1e-10 and abs(v[0, 0]**2 - wcid) < 1e-10 and wcid > 0.5
    print(f"{N:4d} {w**N:.4f} {wcid:.4f} {ecid/(N*ec):.4f} {ecid*(2-wcid)/(N*ec):.4f}")

# 3. full fermionic FCI, molecules 60 bohr apart (tolerance: Davidson residual)
for N in (2, 3, 4):
    mf = rhf(chain([1.4]*N, 60.0), "sto-3g")
    assert abs(mf.e_tot - N * mf1.e_tot) < 1e-6
    wN = fci_weight(mf)[0]
    assert abs(wN - w**N) < 1e-5
    print(f"far (H2)_{N}, 60 bohr: W FCI = {wN:.6f}, w^N = {w**N:.6f}")
bonds = [1.4, 2.0, 2.6]
ws = [fci_weight(rhf(chain([r], 0.0), "sto-3g"))[0] for r in bonds]
wmix = fci_weight(rhf(chain(bonds, 60.0), "sto-3g"))[0]
assert abs(wmix - np.prod(ws)) < 1e-5
print("R = 1.4, 2.0, 2.6 bohr: w = " + ", ".join(f"{x:.6f}" for x in ws))
print(f"mixed trimer: W FCI = {wmix:.6f}, product = {np.prod(ws):.6f}")

# 4. interacting collinear chain, centres 5 bohr apart
lnw = [0.0] + [log(fci_weight(rhf(chain([1.4]*N, 5.0), "sto-3g"))[0]) for N in range(1, 6)]
inc = -np.diff(lnw)
assert abs(inc[4] - inc[3]) < 0.01 * inc[4] and abs(inc[4] - inc[3]) < abs(inc[1] - inc[0])
print("chain, 5 bohr, -ln W (N=1..5): " + " ".join(f"{-x:.5f}" for x in lnw[1:]))
print("increments: " + " ".join(f"{x:.5f}" for x in inc))
print(f"chain N_half from last increment = {LN2/inc[4]:.1f} pairs")

# 5. -ln W(lam)/lam^2 -> S by exact diagonalization, H2O/STO-3G
a = radians(104.5 / 2)
water = [("O", (0, 0, 0)), ("H", (0, 1.81*sin(a), 1.81*cos(a))),
         ("H", (0, -1.81*sin(a), 1.81*cos(a)))]
mf = rhf(water, "sto-3g")
h1, eri, _, n, no = active_h(mf, 0)
F, lam, vals = np.diag(mf.mo_energy), 0.002, []
for l in (lam, -lam):               # +/- average removes the cubic term
    addr, H = fci.direct_spin1.pspace(F + l*(h1 - F), l*eri, n, (no, no), np=comb(n, no)**2)
    c = np.linalg.eigh(H)[1][:, 0]
    vals.append(-np.log1p(-np.sum(c[np.asarray(addr) != 0]**2)) / l**2)
S = mp1_norm(mf)[0]
assert abs(np.mean(vals) / S - 1) < 1e-4
print(f"H2O/STO-3G: -lnW/lam^2 (lam=0.002) = {np.mean(vals):.6f}, S = {S:.6f}")

# 6. worked example
cases = [("H2/cc-pVTZ R=1.4 bohr", chain([1.4], 0.0), "cc-pvtz", 0, 1),
         ("Li2/cc-pVDZ R=5.05 bohr", [("Li", (0, 0, 0)), ("Li", (0, 0, 5.05))], "cc-pvdz", 2, 1),
         ("H2O/6-31G R=1.81 bohr 104.5 deg", water, "6-31g", 1, 4)]
for name, atom, basis, ncore, pairs in cases:
    mf = rhf(atom, basis)
    wm, ecm = fci_weight(mf, ncore, tol=1e-9)
    S, E2, dmin = mp1_norm(mf, ncore)
    assert abs(E2 - mp.MP2(mf, frozen=ncore or None).kernel()[0]) < 1e-8
    nh, nint = threshold(wm)
    kap = -log(wm)
    print(f"{name}, correlated pairs {pairs}, frozen orbitals {ncore}")
    print(f"  E_HF = {mf.e_tot:.5f} Eh, E_c(FCI) = {ecm:.5f} Eh, E2 = {E2:.5f} Eh")
    print(f"  w = {wm:.5f}, kappa = {kap:.5f}, kappa/pair = {kap/pairs:.5f}")
    print(f"  N_half = {nh:.2f} molecules (first integer {nint}) = {nh*pairs:.1f} pairs")
    print(f"  S = {S:.5f}, S/kappa = {S/kap:.3f}, Dbar = {-E2/S:.3f} Eh, 2*gap = {dmin:.3f} Eh")
    print(f"  MP2 estimate ln2/S = {LN2/S:.1f} molecules = {pairs*LN2/S:.1f} pairs")
assert 0.5 < S / kap < 1.2          # leading order only: rough agreement for water
S_small, kap_small = S, kap
for basis in ("cc-pvdz", "cc-pvtz"):
    S, E2, _ = mp1_norm(rhf(water, basis), 1)
    print(f"H2O/{basis}: E2 = {E2:.5f} Eh, S = {S:.5f}, Dbar = {-E2/S:.3f} Eh")
    print(f"  E2/pair = {E2/4:.4f} Eh = {E2/4*EV:.2f} eV, ln2/S = {4*LN2/S:.1f} pairs")
kap_est = kap_small * S / S_small
print(f"H2O rescaled to cc-pVTZ (estimate): S ratio = {S/S_small:.3f}, kappa = {kap_est:.4f}")
print(f"  w = {np.exp(-kap_est):.4f}, N_half = {LN2/kap_est:.1f} molecules = {4*LN2/kap_est:.0f} pairs")
print(f"  W for 100 waters = {np.exp(-100*kap_est):.1e}; ln2 = {LN2:.6f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Model pair: H2/STO-3G, R = 1.4 bohr
K = 0.181258 Eh, Delta = 0.788645 Eh, e_c = -0.020562 Eh
w = 0.987295, eps = 0.012705, kappa = 0.012786
N_half = 54.21 pairs, first integer 55, W there 0.4950
bounds 53.86 <= N_half <= 54.56; P1>P0 for N > 77.7
levels at N=55: P0=0.4950, P1=0.3503, P2=0.1217, P3=0.0277
N, W exact, W CID, E_CID/E_exact, E_CID+Q/E_exact
   1 0.9873 0.9873 1.0000 1.0127
   2 0.9748 0.9755 0.9876 1.0118
  10 0.8800 0.9045 0.9060 0.9926
  55 0.4950 0.7530 0.6808 0.8489
 400 0.0060 0.6063 0.3552 0.4950
far (H2)_2, 60 bohr: W FCI = 0.974752, w^N = 0.974752
far (H2)_3, 60 bohr: W FCI = 0.962368, w^N = 0.962368
far (H2)_4, 60 bohr: W FCI = 0.950141, w^N = 0.950141
R = 1.4, 2.0, 2.6 bohr: w = 0.987295, 0.962963, 0.906821
mixed trimer: W FCI = 0.862142, product = 0.862142
chain, 5 bohr, -ln W (N=1..5): 0.01279 0.02533 0.03788 0.05043 0.06298
increments: 0.01279 0.01254 0.01255 0.01255 0.01255
chain N_half from last increment = 55.2 pairs
H2O/STO-3G: -lnW/lam^2 (lam=0.002) = 0.013143, S = 0.013143
H2/cc-pVTZ R=1.4 bohr, correlated pairs 1, frozen orbitals 0
  E_HF = -1.13296 Eh, E_c(FCI) = -0.03937 Eh, E2 = -0.03168 Eh
  w = 0.98209, kappa = 0.01808, kappa/pair = 0.01808
  N_half = 38.35 molecules (first integer 39) = 38.3 pairs
  S = 0.01013, S/kappa = 0.561, Dbar = 3.126 Eh, 2*gap = 1.523 Eh
  MP2 estimate ln2/S = 68.4 molecules = 68.4 pairs
Li2/cc-pVDZ R=5.05 bohr, correlated pairs 1, frozen orbitals 2
  E_HF = -14.86949 Eh, E_c(FCI) = -0.03105 Eh, E2 = -0.01918 Eh
  w = 0.90435, kappa = 0.10053, kappa/pair = 0.10053
  N_half = 6.89 molecules (first integer 7) = 6.9 pairs
  S = 0.03213, S/kappa = 0.320, Dbar = 0.597 Eh, 2*gap = 0.377 Eh
  MP2 estimate ln2/S = 21.6 molecules = 21.6 pairs
H2O/6-31G R=1.81 bohr 104.5 deg, correlated pairs 4, frozen orbitals 1
  E_HF = -75.98398 Eh, E_c(FCI) = -0.13598 Eh, E2 = -0.12782 Eh
  w = 0.95509, kappa = 0.04595, kappa/pair = 0.01149
  N_half = 15.09 molecules (first integer 16) = 60.3 pairs
  S = 0.03776, S/kappa = 0.822, Dbar = 3.385 Eh, 2*gap = 1.410 Eh
  MP2 estimate ln2/S = 18.4 molecules = 73.4 pairs
H2O/cc-pvdz: E2 = -0.20167 Eh, S = 0.05003, Dbar = 4.031 Eh
  E2/pair = -0.0504 Eh = -1.37 eV, ln2/S = 55.4 pairs
H2O/cc-pvtz: E2 = -0.26151 Eh, S = 0.06009, Dbar = 4.352 Eh
  E2/pair = -0.0654 Eh = -1.78 eV, ln2/S = 46.1 pairs
H2O rescaled to cc-pVTZ (estimate): S ratio = 1.591, kappa = 0.0731
  w = 0.9295, N_half = 9.5 molecules = 38 pairs
  W for 100 waters = 6.7e-04; ln2 = 0.693147
ALL CHECKS PASSED
```
